# What a Fisher profile reveals about grain-boundary width and diffusivity: a numerical check

```python
"""Fisher's model of diffusion along one isolated grain boundary.

Result under test:
    c(x,y,t) = c0 exp(-y/L) erfc(x / (2 sqrt(D t))),
    L^2 = width * Db * sqrt(pi t / (4 D)),
so that (width, Db) -> (3 width, Db/3) leaves the profile unchanged.

x: distance from the boundary face, y: depth below the surface, t: anneal time,
width, Db: boundary width and diffusivity, D: grain diffusivity, c0: surface value.
Internal units: micrometre and second; concentrations are in units of c0.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.sparse.linalg import splu
from scipy.special import erf, erfc

CM2_TO_UM2 = 1e8
UM3_TO_CM3 = 1e-12

# Rough values in the regime of silver self-diffusion near 700 K
width = 0.5e-3
Db = 2e-8 * CM2_TO_UM2
D = 4e-15 * CM2_TO_UM2
t = 24 * 3600.0
grain_size = 50.0
temperature = 700.0
activation_eV = 2.0
temperature_error = 5.0

pair_a = (width, Db)
pair_b = (3 * width, Db / 3)
control = (3 * width, Db)
grain_length = np.sqrt(D * t)


def fisher_length(w, d_boundary):
    return np.sqrt(w * d_boundary * np.sqrt(np.pi * t / (4 * D)))


def fisher(x, y, w, d_boundary):
    return np.exp(-y / fisher_length(w, d_boundary)) * erfc(x / (2 * grain_length))


def product_from_slope(slope):
    return 2 * np.sqrt(D / (np.pi * t)) / slope**2


# Lateral solution: diffusion equation and flux through the face
xs, ts, Ds = sp.symbols("x t D", positive=True)
lateral = sp.erfc(xs / (2 * sp.sqrt(Ds * ts)))
assert sp.simplify(sp.diff(lateral, ts) - Ds * sp.diff(lateral, xs, 2)) == 0
face_flux = -Ds * sp.diff(lateral, xs).subs(xs, 0)
assert sp.simplify(face_flux - Ds / sp.sqrt(sp.pi * Ds * ts)) == 0


def boundary_by_differences(w, d_boundary):
    """Solve the quasi-steady boundary balance on a grid, with no use of L.

    The far end, where c = 0 is imposed, lies over 20 decay lengths deep.
    """
    y = np.linspace(0, 800, 16001)
    h = y[1] - y[0]
    small = 1e-4 * grain_length
    loss = 2 * D * erf(small / (2 * grain_length)) / small
    n = len(y) - 2
    bands = np.zeros((3, n))
    bands[0, 1:] = w * d_boundary / h**2
    bands[2, :-1] = w * d_boundary / h**2
    bands[1] = -2 * w * d_boundary / h**2 - loss
    rhs = np.zeros(n)
    rhs[0] = -w * d_boundary / h**2
    return y, np.r_[1.0, solve_banded((1, 1), bands, rhs), 0.0]


for pair in (pair_a, pair_b, control):
    y_line, c_line = boundary_by_differences(*pair)
    assert np.max(np.abs(c_line - fisher(0.0, y_line, *pair))) < 1e-5
    i1, i2 = np.searchsorted(y_line, [20.0, 60.0])
    slope = -np.log(c_line[i2] / c_line[i1]) / (y_line[i2] - y_line[i1])
    recovered = product_from_slope(slope)
    assert abs(recovered / (pair[0] * pair[1]) - 1) < 1e-4
    if pair == pair_a:
        slope_a, recovered_a = slope, recovered
    if pair == pair_b:
        recovered_b = recovered

# Grain content of a thin section, both sides of the boundary
content_quad = 2 * quad(lambda x: erfc(x / (2 * grain_length)), 0, 12 * grain_length)[0]
content_formula = 4 * np.sqrt(D * t / np.pi)
assert abs(content_quad / content_formula - 1) < 1e-8


def cell_sizes(nodes):
    d = np.diff(nodes)
    return np.r_[d / 2, 0] + np.r_[0, d / 2]


def exchange_matrix(nodes):
    g = 1 / np.diff(nodes)
    return sparse.diags([-g, np.r_[g, 0] + np.r_[0, g], -g], [-1, 0, 1])


def integrate_full_model(w, d_boundary, nx=60, ny=120):
    """Two-dimensional finite volumes with boundary storage, half space x >= 0."""
    x = 8 * grain_length * np.sinh(4 * np.linspace(0, 1, nx)) / np.sinh(4)
    y = 250 * np.sinh(5 * np.linspace(0, 1, ny)) / np.sinh(5)
    wx, wy = cell_sizes(x), cell_sizes(y)
    slab = np.zeros(nx)
    slab[0] = w / 2
    mass = np.kron(wx + slab, wy)
    K = (sparse.kron(D * exchange_matrix(x), sparse.diags(wy))
         + sparse.kron(sparse.diags(D * wx + d_boundary * slab),
                       exchange_matrix(y))).tocsr()
    depth_index = np.tile(np.arange(ny), nx)
    free = np.flatnonzero(depth_index > 0)
    fixed = np.flatnonzero(depth_index == 0)
    source = -np.asarray(K[free][:, fixed].sum(axis=1)).ravel()
    K, mass = K[free][:, free], mass[free]
    c = np.zeros(len(free))
    gam = 1 - 1 / np.sqrt(2)  # two-stage, second-order, L-stable time step
    edges = np.r_[0, t * 2.0 ** np.arange(-10, 1)]
    for start, end in zip(edges[:-1], edges[1:]):
        dt = (end - start) / 8
        lu = splu((sparse.diags(mass) + gam * dt * K).tocsc())
        for _ in range(8):
            k1 = lu.solve(source - K @ c)
            k2 = lu.solve(source - K @ (c + (1 - gam) * dt * k1))
            c = c + dt * ((1 - gam) * k1 + gam * k2)
    field = np.ones((nx, ny))
    field[:, 1:] = c.reshape(nx, ny - 1)
    content = 2 * (wx + slab) @ field
    return CubicSpline(y, field[0]), CubicSpline(y, content)


def laplace_boundary(y, w, d_boundary, storage=True):
    """Boundary concentration with true time history, no y-diffusion in grains."""
    def transform(p):
        stored = w * p if storage else 0
        return mp.exp(-y * mp.sqrt((stored + 2 * mp.sqrt(D * p))
                                   / (w * d_boundary))) / p
    return float(mp.invertlaplace(transform, t, method="talbot"))


depths = np.array([20.0, 40.0])
wall_a, content_a = integrate_full_model(*pair_a)
wall_b, content_b = integrate_full_model(*pair_b)
wall_c, _ = integrate_full_model(*control)
wall_coarse, _ = integrate_full_model(*pair_a, nx=30, ny=60)
full_a, full_b, full_c = wall_a(depths), wall_b(depths), wall_c(depths)
lap_a = np.array([laplace_boundary(float(y), *pair_a) for y in depths])
lap_b = np.array([laplace_boundary(float(y), *pair_b) for y in depths])
assert np.max(np.abs(full_a - wall_coarse(depths))) < 5e-3  # coarse-grid error
assert np.max(np.abs(full_a - lap_a)) < 2e-3  # grid error and grain y-diffusion
# Storage alone accounts for the change between the two pairs
assert np.all(np.abs((full_b - full_a) / (lap_b - lap_a) - 1) < 0.1)
no_store_a = laplace_boundary(20.0, *pair_a, storage=False)
no_store_b = laplace_boundary(20.0, *pair_b, storage=False)
assert abs(no_store_a - no_store_b) < 1e-9
assert np.all(np.abs(full_b - full_a) < 0.01 * np.abs(full_c - full_a))
fisher_wall = fisher(0.0, depths, *pair_a)
assert np.all(full_a < fisher_wall)


def apparent_product(content):
    return product_from_slope(np.log(content(20.0) / content(60.0)) / 40.0)


apparent_a, apparent_b = apparent_product(content_a), apparent_product(content_b)
true_product = width * Db
assert apparent_a < true_product
assert abs(apparent_b / apparent_a - 1) < 0.01

# Distances counted from the boundary centre instead of the face
centre_x = 0.2
centre_a = fisher(centre_x - pair_a[0] / 2, 20.0, *pair_a)
centre_b = fisher(centre_x - pair_b[0] / 2, 20.0, *pair_b)
centre_shift = centre_b / centre_a - 1
assert 0 < centre_shift < 0.01

# Grain diffusivity taken at a temperature that is too high
kB_eV = constants.k / constants.e
D_factor = np.exp(activation_eV / kB_eV
                  * (1 / temperature - 1 / (temperature + temperature_error)))
L_a, L_b, L_c = (fisher_length(*p) for p in (pair_a, pair_b, control))
assert abs(L_b / L_a - 1) < 1e-12

print("INPUTS (rough, silver self-diffusion near 700 K)")
print(f"pair A: width = {width*1e3:.2f} nm, Db = {Db/CM2_TO_UM2:.3e} cm2/s")
print(f"pair B: width = {pair_b[0]*1e3:.2f} nm, Db = {pair_b[1]/CM2_TO_UM2:.3e} cm2/s")
print(f"grain diffusivity D = {D/CM2_TO_UM2:.2e} cm2/s")
print(f"anneal time = {t/3600:.0f} h = {t:.0f} s")
print(f"grain size = {grain_size:.0f} um, temperature = {temperature:.0f} K")
print("FISHER MODEL")
print(f"product width*Db, pair A = {true_product*UM3_TO_CM3:.4e} cm3/s")
print(f"product width*Db, pair B = {pair_b[0]*pair_b[1]*UM3_TO_CM3:.4e} cm3/s")
print(f"sqrt(D t) = {grain_length*1e3:.1f} nm")
print(f"L, pair A = {L_a:.3f} um")
print(f"L, pair B = {L_b:.3f} um")
print(f"L, control (width tripled, Db kept) = {L_c:.3f} um")
for x in (0.0, 0.2):
    for y in depths:
        vals = [fisher(x, y, *p) for p in (pair_a, pair_b, control)]
        print(f"c/c0 at x={x*1e3:.0f} nm, y={y:.0f} um: "
              f"A {vals[0]:.4f}, B {vals[1]:.4f}, control {vals[2]:.4f}")
print(f"log slope from grid solution, pair A = {slope_a:.5f} per um")
print(f"product from that slope, pair A = {recovered_a*UM3_TO_CM3:.4e} cm3/s")
print(f"product from slope, pair B = {recovered_b*UM3_TO_CM3:.4e} cm3/s")
print(f"section content / (c0 exp(-y/L)) = {content_quad*1e3:.1f} nm")
print("FULLER MODEL (storage, time history, y-diffusion in grains)")
for i, y in enumerate(depths):
    print(f"boundary c/c0 at y={y:.0f} um: A {full_a[i]:.4f}, "
          f"B {full_b[i]:.4f}, control {full_c[i]:.4f}")
    print(f"  Fisher relative to fuller, A = {100*(fisher_wall[i]/full_a[i]-1):+.1f} %")
    print(f"  change from A to B = {100*(full_b[i]/full_a[i]-1):+.3f} %")
print(f"Laplace result at y=20 um: A {lap_a[0]:.4f}, B {lap_b[0]:.4f}")
print(f"Laplace without storage: A {no_store_a:.6f}, B {no_store_b:.6f}")
print(f"Fisher slope rule on fuller profile (20 to 60 um), "
      f"A: {apparent_a/true_product:.3f} of true product")
print(f"same for B: {apparent_b/true_product:.3f} of true product")
print("OTHER NEGLECTED EFFECTS")
print(f"boundary/grain content in Fisher's model: A {100*pair_a[0]/content_quad:.2f} %, "
      f"B {100*pair_b[0]/content_quad:.2f} %")
print(f"centre-based x (200 nm), change A to B = {100*centre_shift:+.3f} %")
print(f"(sqrt(D t)/L)^2, y-diffusion in grains = {(grain_length/L_a)**2:.1e}")
print(f"sqrt(D t)/grain size = {grain_length/grain_size:.4f}")
print(f"activation energy of D (rough) = {activation_eV:.1f} eV")
print(f"D assumed {temperature_error:.0f} K too hot: D {100*(D_factor-1):+.1f} %, "
      f"product {100*(np.sqrt(D_factor)-1):+.1f} %")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough, silver self-diffusion near 700 K)
pair A: width = 0.50 nm, Db = 2.000e-08 cm2/s
pair B: width = 1.50 nm, Db = 6.667e-09 cm2/s
grain diffusivity D = 4.00e-15 cm2/s
anneal time = 24 h = 86400 s
grain size = 50 um, temperature = 700 K
FISHER MODEL
product width*Db, pair A = 1.0000e-15 cm3/s
product width*Db, pair B = 1.0000e-15 cm3/s
sqrt(D t) = 185.9 nm
L, pair A = 20.295 um
L, pair B = 20.295 um
L, control (width tripled, Db kept) = 35.152 um
c/c0 at x=0 nm, y=20 um: A 0.3733, B 0.3733, control 0.5661
c/c0 at x=0 nm, y=40 um: A 0.1393, B 0.1393, control 0.3205
c/c0 at x=200 nm, y=20 um: A 0.1668, B 0.1668, control 0.2530
c/c0 at x=200 nm, y=40 um: A 0.0623, B 0.0623, control 0.1432
log slope from grid solution, pair A = 0.04927 per um
product from that slope, pair A = 1.0000e-15 cm3/s
product from slope, pair B = 1.0000e-15 cm3/s
section content / (c0 exp(-y/L)) = 419.5 nm
FULLER MODEL (storage, time history, y-diffusion in grains)
boundary c/c0 at y=20 um: A 0.3157, B 0.3154, control 0.5237
  Fisher relative to fuller, A = +18.2 %
  change from A to B = -0.102 %
boundary c/c0 at y=40 um: A 0.0863, B 0.0861, control 0.2603
  Fisher relative to fuller, A = +61.4 %
  change from A to B = -0.313 %
Laplace result at y=20 um: A 0.3158, B 0.3155
Laplace without storage: A 0.315990, B 0.315990
Fisher slope rule on fuller profile (20 to 60 um), A: 0.433 of true product
same for B: 0.432 of true product
OTHER NEGLECTED EFFECTS
boundary/grain content in Fisher's model: A 0.12 %, B 0.36 %
centre-based x (200 nm), change A to B = +0.254 %
(sqrt(D t)/L)^2, y-diffusion in grains = 8.4e-05
sqrt(D t)/grain size = 0.0037
activation energy of D (rough) = 2.0 eV
D assumed 5 K too hot: D +26.5 %, product +12.5 %
done: every assertion held
```
